**Coulomb tail of U and its absence in W for a two-orbital metal**

The program compares the bare interaction v, the partially screened U (screened only by transitions between the metallic and the empty band) and the fully screened static W. The dielectric constant eps comes from those interband transitions alone, R is the distance between equal sites, and K is the static charge response of the metal with local fields. The program asserts that small-q matrix inversion reproduces both the 1/(eps q²) form of U and the finite limit of W. It also asserts bounds on U and W in real space, the return of a tail in W at imaginary frequency, and the Friedel amplitude of a zero-temperature electron gas. The output gives eps = 3.17, and eps·R·U/e² reaches 0.992 at 30 Å, while W falls from 0.44 eV on site to about 0.001 eV at 6 Å. The remaining shortfall of U at 30 Å is comparable with the change seen between the two grids, so the output does not fix the power law of the correction.

## Numerical check

```python
"""
Result under test: in a metal with one partly filled band, the static interaction
U = (1 - v P_rest)^-1 v keeps the tail e^2/(eps R), while the fully screened
W = (1 - v (P_target + P_rest))^-1 v is finite at q -> 0 and has no such tail.
v: Coulomb matrix between Gaussian site densities; P_target: transitions inside
the metallic band; P_rest: transitions between the metallic and the empty band;
eps: dielectric constant due to P_rest alone.
Model: cubic cell of edge a, orbital A at the corner, orbital B at the centre.
Energies in eV, lengths in angstrom, polarizations per cell.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erf, expit

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # e^2 in eV angstrom
a = 3.0             # cell edge
sigma = 0.7         # width of the Gaussian site densities
delta = 0.6         # half the on-site energy difference of B and A
t_ab = 0.25         # hopping between A and B
t_same = 0.05       # hopping between equal sites
kT = 0.08           # electronic temperature
filling = 1.0       # electrons per cell
volume = a**3
coul = 4 * np.pi * e2 / volume
ones = np.ones(2)


def k_line(n):
    return 2 * np.pi / a * np.arange(n) / n


def bands(k, q):
    """Lower and upper energies, and the lower eigenvector (x, y), at k + q."""
    p = [k + q[0], k + q[1], k + q[2]]
    c = [np.cos(a * s / 2) for s in p]
    d = [np.cos(a * s) for s in p]
    h = -8 * t_ab * c[0][:, None, None] * c[1][None, :, None] * c[2]
    shift = -2 * t_same * (d[0][:, None, None] + d[1][None, :, None] + d[2])
    root = np.sqrt(delta**2 + h**2)
    x = np.sqrt((1 + delta / root) / 2)
    y = -h / (2 * root * x)
    return shift - root, shift + root, x, y


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def site_matrix(weight, m_a, m_b):
    off = np.mean(weight * m_a * m_b)
    return np.array([[np.mean(weight * m_a**2), off],
                     [off, np.mean(weight * m_b**2)]])


def polarization(k, start, q, mu, omega=0.0):
    """P_target and P_rest at wave vector q and imaginary frequency omega."""
    low0, _, x0, y0 = start
    low1, up1, x1, y1 = bands(k, q)
    f0, f1 = fermi(low0, mu), fermi(low1, mu)
    diff = low0 - low1
    if omega == 0.0:
        near = np.abs(diff) < 1e-6
        slope = -(f0 * (1 - f0) + f1 * (1 - f1)) / (2 * kT)
        ratio = np.where(near, slope, (f0 - f1) / np.where(near, 1.0, diff))
    else:
        ratio = (f0 - f1) * diff / (diff**2 + omega**2)
    target = site_matrix(2 * ratio, x0 * x1, y0 * y1)
    gap = up1 - low0
    # both time orders are equal by inversion and time reversal
    rest = site_matrix(-4 * f0 * gap / (gap**2 + omega**2), -x0 * y1, y0 * x1)
    return target, rest


g_int = np.array(np.meshgrid(*[np.arange(-3, 4)] * 3, indexing="ij"))
g_int = g_int.reshape(3, -1).T
g_sign = (-1.0) ** np.abs(g_int.sum(axis=1))       # phase between A and B


def coulomb(q, skip_zero=False):
    p2 = np.sum((2 * np.pi / a * g_int + q) ** 2, axis=1)
    keep = np.any(g_int != 0, axis=1) if skip_zero else np.ones(len(p2), bool)
    term = coul * np.exp(-sigma**2 * p2[keep]) / p2[keep]
    same, cross = term.sum(), (term * g_sign[keep]).sum()
    return np.array([[same, cross], [cross, same]])


def screen(v, p):
    return np.linalg.solve(np.eye(2) - v @ p, v)


def macroscopic(k, start, mu, omega=0.0):
    """eps of the rest transitions and squared plasma energy of the metal band,
    both from velocity matrix elements at q = 0."""
    low, up, _, _ = start
    root = (up - low) / 2
    c, s = np.cos(a * k / 2), np.sin(a * k / 2)
    h = -8 * t_ab * c[:, None, None] * c[None, :, None] * c
    dh = 4 * t_ab * a * s[:, None, None] * c[None, :, None] * c
    f = fermi(low, mu)
    overlap_slope = dh * delta / root / (up - low)
    gap = up - low
    eps = 1 + coul * 4 * np.mean(f * overlap_slope**2 * gap / (gap**2 + omega**2))
    velocity = 2 * t_same * a * np.sin(a * k)[:, None, None] - h * dh / root
    plasma2 = coul * 2 * np.mean(f * (1 - f) / kT * velocity**2)
    return eps, plasma2


def w_limit(k, start, mu):
    """Predicted W at q -> 0 and the response K that makes it finite."""
    target, rest = polarization(k, start, np.zeros(3), mu)
    p = target + rest
    vbar = coulomb(np.zeros(3), skip_zero=True)
    dress = np.linalg.inv(np.eye(2) - vbar @ p)
    response = -ones @ p @ dress @ ones
    b = dress @ ones
    return dress @ vbar + np.outer(b, b) / response, response


def real_space(n, mu):
    """A-A interactions v, U, W at R = (m a, 0, 0), and periodic-cell v and U."""
    k = k_line(n)
    start = bands(k, np.zeros(3))
    eps, _ = macroscopic(k, start, mu)
    half = n // 2
    table = np.zeros((4, half + 1, half + 1, half + 1))
    for i in range(half + 1):
        for j in range(i, half + 1):
            for l in range(j, half + 1):
                if l == 0:
                    continue
                q = 2 * np.pi / (a * n) * np.array([i, j, l])
                v = coulomb(q)
                target, rest = polarization(k, start, q, mu)
                u = screen(v, rest)[0, 0]
                w = screen(v, target + rest)[0, 0]
                table[:, i, j, l] = v[0, 0], u, w, u - v[0, 0] / eps
    # q = 0: finite W limit; direction average for the bounded part of U
    table[2, 0, 0, 0] = w_limit(k, start, mu)[0][0, 0]
    bounded = []
    for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
        q = 0.02 * np.array(direction) / np.linalg.norm(direction)
        v = coulomb(q)
        rest = polarization(k, start, q, mu)[1]
        bounded.append(screen(v, rest)[0, 0] - v[0, 0] / eps)
    table[3, 0, 0, 0] = np.mean(bounded)
    fold = np.minimum(np.arange(n), n - np.arange(n))
    idx = np.sort(np.array(np.meshgrid(fold, fold, fold, indexing="ij")), axis=0)
    full = table[:, idx[0], idx[1], idx[2]]
    line = np.array([np.fft.ifftn(x).real[:half, 0, 0] for x in full])
    dist = a * np.arange(half)
    bare = np.full(half, e2 / (sigma * np.sqrt(np.pi)))
    bare[1:] = e2 * erf(dist[1:] / (2 * sigma)) / dist[1:]
    return dist, bare, bare / eps + line[3], line[2], line[0], line[1]


# ---- band structure and filling
n_k = 24
k = k_line(n_k)
start = bands(k, np.zeros(3))
low, up = start[0], start[1]


def count(mu):
    return 2 * np.mean(fermi(low, mu))


mu = brentq(lambda m: count(m) - filling, -4, 2, xtol=1e-13)
upper_occupation = fermi(up.min(), mu)
assert up.min() > low.max() and upper_occupation < 1e-6

# ---- long-wave limits: direct matrix inversion against the derived formulas
unit = np.array([1.0, 2.0, 2.0]) / 3
q_small = 2e-3
q = q_small * unit
v = coulomb(q)
target, rest = polarization(k, start, q, mu)
eps, plasma2 = macroscopic(k, start, mu)
tail_u = screen(v, rest)[0, 0] * q_small**2 / coul
assert abs(tail_u * eps - 1) < 1e-3


def head_and_wing(length):
    p = polarization(k, start, length * unit, mu)[1]
    return ones @ p @ ones, p @ ones


# head and wings of P_rest are both of order q^2; the q^2 coefficient of a wing
# can be small, so its deviation from q^2 growth is measured against the head
head1, wing1 = head_and_wing(0.01)
head2, wing2 = head_and_wing(0.02)
head_ratio = head2 / head1
wing_ratio = wing2[0] / wing1[0]
assert abs(head_ratio - 4) < 0.02
q_wing = 1e-3
head3, wing3 = head_and_wing(q_wing)
wing4 = head_and_wing(2 * q_wing)[1]
wing_deviation = np.max(np.abs(wing4 - 4 * wing3)) / abs(head3)
assert wing_deviation < 1e-3
# local fields must drop out of the head, hence out of eps, at small q
vbar = coulomb(q, skip_zero=True)
dressed_head = ones @ rest @ np.linalg.inv(np.eye(2) - vbar @ rest) @ ones
local_field_shift = dressed_head / (ones @ rest @ ones) - 1
assert abs(local_field_shift) < 1e-3

dos = (count(mu + 1e-3) - count(mu - 1e-3)) / 2e-3
dos_from_p = -ones @ target @ ones
assert abs(dos_from_p / dos - 1) < 2e-3

w_direct = screen(v, target + rest)
w_formula, response = w_limit(k, start, mu)
assert np.max(np.abs(w_direct - w_formula)) < 3e-3 * np.max(np.abs(w_formula))
assert 0 < response <= dos * (1 + 1e-4)
tail_w = w_direct[0, 0] * q_small**2 / coul
tail_metal_only = screen(v, target)[0, 0] * q_small**2 / coul
assert abs(tail_w) < 1e-4 and abs(tail_metal_only) < 1e-4

# screening in two stages, at a q where U is not nearly divergent
v_mid = coulomb(0.3 * unit)
target_mid, rest_mid = polarization(k, start, 0.3 * unit, mu)
one_stage = screen(v_mid, target_mid + rest_mid)
two_stage = screen(screen(v_mid, rest_mid), target_mid)
assert np.max(np.abs(two_stage - one_stage)) < 1e-9 * np.max(np.abs(one_stage))

# ---- fixed imaginary frequency: the tail of W returns
omega = 1.0
target_w, rest_w = polarization(k, start, q, mu, omega)
tail_dynamic = screen(v, target_w + rest_w)[0, 0] * q_small**2 / coul
eps_w, _ = macroscopic(k, start, mu, omega)
tail_dynamic_formula = 1 / (eps_w + plasma2 / omega**2)
assert abs(tail_dynamic / tail_dynamic_formula - 1) < 2e-3

# ---- real space
dist, bare, u_r, w_r, v_cell, u_cell = real_space(n_k, mu)
scaled = eps * dist * u_r / e2
assert np.all(np.abs(scaled[6:11] - 1) < 0.03)
assert np.all(np.abs(w_r[5:11]) < 0.02 * u_r[5:11])
assert abs(w_r[10]) < 0.002 * u_r[10]
# 1/eps read off from real-space differences in the periodic cell
inverse_eps_real = (u_cell[6] - u_cell[11]) / (v_cell[6] - v_cell[11])
assert abs(inverse_eps_real * eps - 1) < 0.05
coarse = real_space(16, mu)
grid_change_u = np.max(np.abs(coarse[2][:6] - u_r[:6]))
grid_change_w = np.max(np.abs(coarse[3][:6] - w_r[:6]))
assert grid_change_u < 0.01 and grid_change_w < 0.01

# ---- zero temperature electron gas (atomic units, k_F = 1): Friedel tail of W
width = 0.5
step = 5e-5
qq = (np.arange(int(round(12 / step))) + 0.5) * step
lind = 0.5 + (4 - qq**2) / (8 * qq) * np.log(np.abs((2 + qq) / (2 - qq)))
w_gas = 4 * np.pi * np.exp(-width**2 * qq**2) / (qq**2 + 4 / np.pi * lind)
r_gas = 32 * np.pi                                  # here cos(2 k_F r) = 1
friedel = r_gas**2 * np.sum(qq * np.sin(qq * r_gas) * w_gas) * step / (2 * np.pi**2)
eps_2kf = 1 + 1 / (2 * np.pi)
friedel_formula = np.exp(-4 * width**2) / (4 * np.pi * eps_2kf**2)
assert abs(friedel / friedel_formula - 1) < 0.03

# ---- output
print(f"e^2 = {e2:.4f} eV angstrom")
print(f"cell edge a = {a:.1f} angstrom, density width = {sigma:.1f} angstrom")
print(f"half on-site difference = {delta:.2f} eV")
print(f"hopping A-B = {t_ab:.2f} eV, equal sites = {t_same:.2f} eV")
print(f"kT = {kT:.2f} eV, filling = {filling:.1f} electrons per cell")
print(f"k points per direction = {n_k}")
print(f"lower band from {low.min():.3f} to {low.max():.3f} eV")
print(f"upper band from {up.min():.3f} to {up.max():.3f} eV")
print(f"chemical potential = {mu:.4f} eV")
print(f"largest upper-band Fermi factor (neglected) = {upper_occupation:.1e}")
print(f"4 pi e^2/volume = {coul:.4f} eV/angstrom^2")
print(f"eps from velocity matrix elements = {eps:.4f}")
print(f"1/eps = {1/eps:.5f}")
print(f"small test wave vector q = {q_small:.4f} 1/angstrom")
print(f"q^2 U/(4 pi e^2/volume) at small q = {tail_u:.5f}")
print(f"q^2 W/(4 pi e^2/volume) at small q = {tail_w:.2e}")
print(f"same with metallic screening only = {tail_metal_only:.2e}")
print(f"P_rest head, ratio for q 0.01 to 0.02 1/angstrom = {head_ratio:.4f}")
print(f"P_rest A wing, ratio for the same q = {wing_ratio:.4f}")
print(f"P_rest head/q^2 = {head3/q_wing**2:.5f} angstrom^2/eV")
print(f"P_rest A wing/q^2 = {wing3[0]/q_wing**2:.6f} angstrom^2/eV")
print(f"wing deviation from q^2 growth, over head = {wing_deviation:.1e}")
print(f"relative local-field change of head = {local_field_shift:.1e}")
print(f"dn/dmu from electron count = {dos:.4f} 1/eV per cell")
print(f"dn/dmu from P_target at small q = {dos_from_p:.4f} 1/eV per cell")
print(f"response K with local fields = {response:.4f} 1/eV per cell")
print(f"W_AA(q->0): direct {w_direct[0,0]:.4f}, formula {w_formula[0,0]:.4f} eV")
print(f"imaginary frequency = {omega:.1f} eV, eps there = {eps_w:.4f}")
print(f"bare plasma energy of metal band = {np.sqrt(plasma2):.4f} eV")
print(f"dynamic W tail coefficient: direct {tail_dynamic:.5f}")
print(f"dynamic W tail coefficient: formula {tail_dynamic_formula:.5f}")
print("R (angstrom), v (eV), U (eV), W (eV), eps R U/e^2:")
for m in (0, 1, 2, 3, 4, 5, 6, 8, 10):
    print(f"{dist[m]:5.1f} {bare[m]:8.4f} {u_r[m]:8.4f} {w_r[m]:10.6f} {scaled[m]:7.4f}")
print(f"1/eps from real-space differences = {inverse_eps_real:.4f}")
print(f"largest change of U, grid 16 to 24 = {grid_change_u:.1e} eV")
print(f"largest change of W, grid 16 to 24 = {grid_change_w:.1e} eV")
print(f"electron gas, k_F r = {r_gas:.2f}, density width = {width:.1f}/k_F")
print(f"r^3 W by quadrature = {friedel:.5f} atomic units")
print(f"r^3 W by Friedel formula = {friedel_formula:.5f} atomic units")
print("all good")
```

Output:

```
e^2 = 14.3996 eV angstrom
cell edge a = 3.0 angstrom, density width = 0.7 angstrom
half on-site difference = 0.60 eV
hopping A-B = 0.25 eV, equal sites = 0.05 eV
kT = 0.08 eV, filling = 1.0 electrons per cell
k points per direction = 24
lower band from -2.388 to -0.300 eV
upper band from 0.500 to 1.788 eV
chemical potential = -0.7287 eV
largest upper-band Fermi factor (neglected) = 2.1e-07
4 pi e^2/volume = 6.7019 eV/angstrom^2
eps from velocity matrix elements = 3.1706
1/eps = 0.31540
small test wave vector q = 0.0020 1/angstrom
q^2 U/(4 pi e^2/volume) at small q = 0.31540
q^2 W/(4 pi e^2/volume) at small q = 2.89e-07
same with metallic screening only = 2.93e-07
P_rest head, ratio for q 0.01 to 0.02 1/angstrom = 4.0006
P_rest A wing, ratio for the same q = 4.0238
P_rest head/q^2 = -0.32388 angstrom^2/eV
P_rest A wing/q^2 = -0.021707 angstrom^2/eV
wing deviation from q^2 growth, over head = 1.6e-05
relative local-field change of head = -8.3e-07
dn/dmu from electron count = 2.1143 1/eV per cell
dn/dmu from P_target at small q = 2.1143 1/eV per cell
response K with local fields = 0.8998 1/eV per cell
W_AA(q->0): direct 0.4844, formula 0.4844 eV
imaginary frequency = 1.0 eV, eps there = 2.4712
bare plasma energy of metal band = 2.7347 eV
dynamic W tail coefficient: direct 0.10051
dynamic W tail coefficient: formula 0.10051
R (angstrom), v (eV), U (eV), W (eV), eps R U/e^2:
  0.0  11.6059   5.6664   0.441722  0.0000
  3.0   4.7882   1.4950   0.012602  0.9876
  6.0   2.3999   0.7161   0.001023  0.9460
  9.0   1.6000   0.4915   0.000356  0.9740
 12.0   1.2000   0.3714   0.000068  0.9813
 15.0   0.9600   0.2981   0.000001  0.9847
 18.0   0.8000   0.2491  -0.000006  0.9871
 24.0   0.6000   0.1874  -0.000001  0.9904
 30.0   0.4800   0.1502   0.000000  0.9919
1/eps from real-space differences = 0.3075
largest change of U, grid 16 to 24 = 1.3e-03 eV
largest change of W, grid 16 to 24 = 1.2e-04 eV
electron gas, k_F r = 100.53, density width = 0.5/k_F
r^3 W by quadrature = 0.02177 atomic units
r^3 W by Friedel formula = 0.02179 atomic units
all good
```
